**Reduced matrix elements in the Racah-Edmonds, Rose and Brink-Satchler conventions**

The program tests E = √(2j'+1) B = (−1)^(2k) √(2j'+1) R, where E, R and B are the Racah-Edmonds, Rose and Brink-Satchler reduced elements of a rank-k tensor between an initial level j and a final level j'. Matrix elements come from ladder matrices for J, from quadrature of spherical harmonics for C^k, and from Fock-space matrices for fermion creation operators. Clebsch-Gordan coefficients are built by repeated lowering in the product space, while 3j symbols come from a separate library routine. The program asserts that one reduced element reproduces all magnetic components in each convention, and that the conversion rules, the closed formulas for J and C^k, and the strength sums hold for the cases examined. For j = 3/2 the output gives 3.873 ħ for E and 1.936 ħ for both R and B; mixing E with Rose's formula doubles ⟨J_z⟩ from 1.5 ħ to 3 ħ. For C^1 from d to p, reading a Rose value as a Racah-Edmonds value lowers the strength per initial state from 0.4 to 0.133. The creation operators, of rank 1/2, show the sign between R and B that is absent for J and C^k.

## Verification by program

```python
"""Reduced matrix elements in three conventions (hbar = 1).
Element <j'm'|T_kq|jm> equals
  Racah-Edmonds   : (-1)^(j'-m') * 3j(j' k j; -m' q m) * E
  Rose            : <jm kq|j'm'> * R
  Brink-Satchler  : (-1)^(2k) * <jm kq|j'm'> * B
Result under test: E = sqrt(2j'+1) B = (-1)^(2k) sqrt(2j'+1) R, with
  J  : R = sqrt(j(j+1))
  C^k: R = sqrt((2l+1)/(2l'+1)) <l0 k0|l'0>, C_kq = sqrt(4pi/(2k+1)) Y_kq.
Arrays are indexed [m', m, q], every projection in descending order.
"""
from math import factorial, pi, sqrt
import numpy as np
from scipy.special import lpmv
from sympy import Rational
from sympy.physics.wigner import wigner_3j

TOL = 1e-10


def projections(j):
    return j - np.arange(int(round(2 * j)) + 1)


def angular_matrices(j):
    m = projections(j)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.diag(m), raising


def clebsch(j, k, jf):
    """<jm kq|jf mf> from the highest state and repeated lowering."""
    mj, mk = projections(j), projections(k)
    _, up_j = angular_matrices(j)
    _, up_k = angular_matrices(k)
    up = np.kron(up_j, np.eye(len(mk))) + np.kron(np.eye(len(mj)), up_k)
    total = np.add.outer(mj, mk).ravel()
    top = np.where(np.abs(total - jf) < 1e-8)[0]
    null = np.linalg.svd(up[:, top])[2][-1]
    state = np.zeros(len(total))
    state[top] = null * np.sign(null[0])
    assert np.max(np.abs(up @ state)) < TOL
    states = [state]
    for m in projections(jf)[:-1]:
        state = up.T @ state / sqrt(jf * (jf + 1) - m * (m - 1))
        states.append(state)
    return np.array(states).reshape(-1, len(mj), len(mk))


def three_j(a, b, c, ma, mb, mc):
    args = [Rational(int(round(2 * x)), 2) for x in (a, b, c, ma, mb, mc)]
    return float(wigner_3j(*args))


def edmonds_factor(j, k, jf):
    mf, mi, qs = projections(jf), projections(j), projections(k)
    out = np.zeros((len(mf), len(mi), len(qs)))
    for a, m1 in enumerate(mf):
        for b, m in enumerate(mi):
            for c, q in enumerate(qs):
                if abs(m1 - m - q) < 1e-8:
                    sign = (-1) ** int(round(jf - m1))
                    out[a, b, c] = sign * three_j(jf, k, j, -m1, q, m)
    return out


def extract(elements, factor):
    """One number must reproduce all magnetic components."""
    value = np.sum(elements * factor) / np.sum(factor**2)
    assert np.max(np.abs(elements - value * factor)) < TOL
    return value


def reduce_all(elements, j, k, jf):
    cg = clebsch(j, k, jf)
    sign = (-1) ** int(round(2 * k))
    e = extract(elements, edmonds_factor(j, k, jf))
    r = extract(elements, cg)
    b = extract(elements, sign * cg)
    swapped = extract(elements, clebsch(k, j, jf).transpose(0, 2, 1))
    assert abs(e - sqrt(2 * jf + 1) * b) < TOL
    assert abs(e - sign * sqrt(2 * jf + 1) * r) < TOL
    assert abs(swapped - (-1) ** int(round(j + k - jf)) * r) < TOL
    assert abs(np.sum(elements**2) - e**2) < TOL
    per_initial = np.sum(elements**2, axis=(0, 2))
    assert np.allclose(per_initial, e**2 / (2 * j + 1), atol=TOL)
    return e, r, b, swapped


# Angular momentum operator from its ladder matrices
j_results = {}
for j in (0.5, 1.0, 1.5, 2.0, 2.5):
    jz, jplus = angular_matrices(j)
    elements = np.stack([-jplus / sqrt(2), jz, jplus.T / sqrt(2)], axis=2)
    res = reduce_all(elements, j, 1, j)
    assert abs(res[0] - sqrt(j * (j + 1) * (2 * j + 1))) < TOL
    assert abs(res[1] - sqrt(j * (j + 1))) < TOL
    assert abs(res[3] + sqrt(j * (j + 1))) < TOL
    m = projections(j)
    cg_diagonal = np.diag(clebsch(j, 1, j)[:, :, 1])
    assert np.allclose(cg_diagonal, m / sqrt(j * (j + 1)), atol=TOL)
    j_results[j] = res

# C^k from integration of spherical harmonics over the sphere
x_nodes, x_weights = np.polynomial.legendre.leggauss(14)
phi = 2 * pi * np.arange(20) / 20
weights = np.outer(x_weights, np.full(20, 2 * pi / 20))


def harmonic(l, m):
    n = abs(m)
    norm = sqrt((2*l + 1) / (4*pi) * factorial(l - n) / factorial(l + n))
    y = norm * np.outer(lpmv(n, l, x_nodes), np.exp(1j * n * phi))
    return y if m >= 0 else (-1) ** n * y.conj()


Y = {l: np.array([harmonic(l, m) for m in range(l, -l - 1, -1)])
     for l in range(4)}
c_results, c_elements = {}, {}
for lf in range(4):
    for l in range(4):
        for k in range(abs(lf - l), min(lf + l, 3) + 1):
            ck = sqrt(4 * pi / (2 * k + 1)) * Y[k]
            integral = np.einsum('axp,cxp,bxp,xp->abc', Y[lf].conj(), ck,
                                 Y[l], weights)
            assert np.max(np.abs(integral.imag)) < TOL
            elements = integral.real
            res = reduce_all(elements, l, k, lf)
            cg000 = clebsch(l, k, lf)[lf, l, k]
            rose_formula = sqrt((2*l + 1) / (2*lf + 1)) * cg000
            edmonds_formula = ((-1)**lf * sqrt((2*lf + 1) * (2*l + 1))
                               * three_j(lf, k, l, 0, 0, 0))
            assert abs(res[1] - rose_formula) < TOL
            assert abs(res[0] - edmonds_formula) < TOL
            assert abs(res[3] - res[1]) < TOL
            if (lf + l + k) % 2:
                assert np.max(np.abs(elements)) < TOL
            c_results[lf, k, l] = res
            c_elements[lf, k, l] = elements

for (lf, k, l), res in c_results.items():
    reverse = c_results[l, k, lf]
    assert abs(res[0] - (-1) ** (l - lf) * reverse[0]) < TOL
    ratio = sqrt((2 * l + 1) / (2 * lf + 1))
    assert abs(abs(res[1]) - ratio * abs(reverse[1])) < TOL

# Rank 1/2: creation operators of one spin-1/2 level in Fock space
create = np.array([[0.0, 0.0], [1.0, 0.0]])
a_up = np.kron(create, np.eye(2))
a_down = np.kron(np.diag([1.0, -1.0]), create)
spin_plus = a_up @ a_down.T
spin_z = (a_up @ a_up.T - a_down @ a_down.T) / 2


def commutator(a, b):
    return a @ b - b @ a


assert np.allclose(commutator(spin_plus, a_down), a_up)
assert np.allclose(commutator(spin_plus, a_up), 0)
assert np.allclose(commutator(spin_plus.T, a_up), a_down)
assert np.allclose(commutator(spin_plus.T, a_down), 0)
assert np.allclose(commutator(spin_z, a_up), a_up / 2)
assert np.allclose(commutator(spin_z, a_down), -a_down / 2)
vacuum = np.array([[1.0, 0.0, 0.0, 0.0]])
single = np.array([a_up @ vacuum[0], a_down @ vacuum[0]])
pair = np.array([a_up @ a_down @ vacuum[0]])


def fock_elements(bras, kets):
    return np.stack([bras @ op @ kets.T for op in (a_up, a_down)], axis=2)


f_one = reduce_all(fock_elements(single, vacuum), 0, 0.5, 0.5)
f_pair = reduce_all(fock_elements(pair, single), 0.5, 0.5, 0)
assert np.allclose(f_one[:3], [-sqrt(2), 1, -1], atol=TOL)
assert np.allclose(f_pair[:3], [sqrt(2), -sqrt(2), sqrt(2)], atol=TOL)

# Consequences of mixing conventions
j = 1.5
cg_top = clebsch(j, 1, j)[0, 0, 1]
right_jz = cg_top * j_results[j][1]
wrong_jz = cg_top * j_results[j][0]
assert abs(right_jz - angular_matrices(j)[0][0, 0]) < TOL
assert abs(wrong_jz / right_jz - sqrt(2 * j + 1)) < TOL
dp = c_elements[1, 1, 2]
true_strength = np.sum(dp[:, 0, :] ** 2)
wrong_strength = c_results[1, 1, 2][1] ** 2 / 5
assert abs(true_strength / wrong_strength - 3) < TOL


def show(label, res, unit):
    names = ("Racah-Edmonds", "Rose", "Brink-Satchler", "Rose, k first")
    for name, value in zip(names, res):
        print(f"{label}, {name}: {value:.6f} {unit}")


show("<3/2||J||3/2>", j_results[1.5], "hbar")
print(f"<3/2 3/2 1 0|3/2 3/2>: {cg_top:.6f} (dimensionless)")
print(f"<Jz> at j=m=3/2, correct: {right_jz:.6f} hbar")
print(f"<Jz> with Edmonds value in Rose formula: {wrong_jz:.6f} hbar")
show("<l'=1||C1||l=2>", c_results[1, 1, 2], "(dimensionless)")
show("<l'=2||C1||l=1>", c_results[2, 1, 1], "(dimensionless)")
show("<l'=2||C2||l=2>", c_results[2, 2, 2], "(dimensionless)")
print(f"3j(1 1 2;000): {three_j(1, 1, 2, 0, 0, 0):.6f} (dimensionless)")
print(f"3j(2 2 2;000): {three_j(2, 2, 2, 0, 0, 0):.6f} (dimensionless)")
print(f"<20 10|10>: {clebsch(2, 1, 1)[1, 2, 1]:.6f} (dimensionless)")
print(f"<10 10|20>: {clebsch(1, 1, 2)[2, 1, 1]:.6f} (dimensionless)")
print(f"<20 20|20>: {clebsch(2, 2, 2)[2, 2, 2]:.6f} (dimensionless)")
element_000 = dp[1, 2, 1]
print(f"<10|C1_0|20> by quadrature: {element_000:.6f} (dimensionless)")
print(f"d-p total strength S: {np.sum(dp**2):.6f} (dimensionless)")
print(f"d to p strength per initial m: {true_strength:.6f} (dimensionless)")
print(f"same, Rose value read as Edmonds: {wrong_strength:.6f} "
      "(dimensionless)")
print(f"true/misread strength: {true_strength / wrong_strength:.6f} "
      "(dimensionless)")
show("<1/2||a+||vacuum>", f_one[:3], "(dimensionless)")
show("<pair||a+||1/2>", f_pair[:3], "(dimensionless)")
print("done: every assertion held")
```

It prints:

```
<3/2||J||3/2>, Racah-Edmonds: 3.872983 hbar
<3/2||J||3/2>, Rose: 1.936492 hbar
<3/2||J||3/2>, Brink-Satchler: 1.936492 hbar
<3/2||J||3/2>, Rose, k first: -1.936492 hbar
<3/2 3/2 1 0|3/2 3/2>: 0.774597 (dimensionless)
<Jz> at j=m=3/2, correct: 1.500000 hbar
<Jz> with Edmonds value in Rose formula: 3.000000 hbar
<l'=1||C1||l=2>, Racah-Edmonds: -1.414214 (dimensionless)
<l'=1||C1||l=2>, Rose: -0.816497 (dimensionless)
<l'=1||C1||l=2>, Brink-Satchler: -0.816497 (dimensionless)
<l'=1||C1||l=2>, Rose, k first: -0.816497 (dimensionless)
<l'=2||C1||l=1>, Racah-Edmonds: 1.414214 (dimensionless)
<l'=2||C1||l=1>, Rose: 0.632456 (dimensionless)
<l'=2||C1||l=1>, Brink-Satchler: 0.632456 (dimensionless)
<l'=2||C1||l=1>, Rose, k first: 0.632456 (dimensionless)
<l'=2||C2||l=2>, Racah-Edmonds: -1.195229 (dimensionless)
<l'=2||C2||l=2>, Rose: -0.534522 (dimensionless)
<l'=2||C2||l=2>, Brink-Satchler: -0.534522 (dimensionless)
<l'=2||C2||l=2>, Rose, k first: -0.534522 (dimensionless)
3j(1 1 2;000): 0.365148 (dimensionless)
3j(2 2 2;000): -0.239046 (dimensionless)
<20 10|10>: -0.632456 (dimensionless)
<10 10|20>: 0.816497 (dimensionless)
<20 20|20>: -0.534522 (dimensionless)
<10|C1_0|20> by quadrature: 0.516398 (dimensionless)
d-p total strength S: 2.000000 (dimensionless)
d to p strength per initial m: 0.400000 (dimensionless)
same, Rose value read as Edmonds: 0.133333 (dimensionless)
true/misread strength: 3.000000 (dimensionless)
<1/2||a+||vacuum>, Racah-Edmonds: -1.414214 (dimensionless)
<1/2||a+||vacuum>, Rose: 1.000000 (dimensionless)
<1/2||a+||vacuum>, Brink-Satchler: -1.000000 (dimensionless)
<pair||a+||1/2>, Racah-Edmonds: 1.414214 (dimensionless)
<pair||a+||1/2>, Rose: -1.414214 (dimensionless)
<pair||a+||1/2>, Brink-Satchler: 1.414214 (dimensionless)
done: every assertion held
```
